# Two-window macroscopic averaging of the potential at a solid–liquid interface: a program that tests the result

```python
# Nested macroscopic averaging of a plane-averaged interface potential.
# Result under test: two successive running means, with window lengths equal
# to the periods a1 and a2 of the two sides, turn V(z) into flat plateaus at
# the period means M1 and M2, wherever the whole window lies in one medium.
# A wave exp(p z) is multiplied by sinh(p L/2)/(p L/2) for each window L.
# If the layering of the second medium decays (a liquid), a ripple remains.
# Lengths in nm, potential energies of an electron in eV.
import numpy as np
from scipy import constants as const
from scipy.special import erf, ive

A1, A2 = 0.21, 0.30            # layer spacings of solid and second medium
SOLID = (A1, 20.0, 1.0)        # period, minimum's distance below zero, sharpness
FILM = (A2, 6.0, 0.5)
CELL, HALF, WIDTH = 9.0, 2.25, 0.05   # cell, half slab, interface width
DECAY = 0.40                   # decay length of liquid layering
MARGIN = 6 * WIDTH             # beyond this the interface tail is negligible
BOTH = (A1, A2)


def lattice(z, medium):
    period, depth, sharp = medium
    return -depth * np.exp(sharp * (np.cos(2 * np.pi * z / period) - 1))


def period_mean(medium):
    """Direct average of the raw potential over one period."""
    return np.mean(lattice(np.arange(64) * medium[0] / 64, medium))


M1, M2 = period_mean(SOLID), period_mean(FILM)


def potential(z, half=HALF, decay=None):
    """Periodic cell: solid slab for |z| < half, second medium outside."""
    z = z - CELL * np.round(z / CELL)
    inside = 0.5 * (erf((z + half) / WIDTH) - erf((z - half) / WIDTH))
    outer = lattice(z, FILM)
    if decay is not None:
        envelope = (np.cosh((CELL / 2 - np.abs(z)) / decay)
                    / np.cosh((CELL / 2 - half) / decay))
        outer = M2 + (outer - M2) * envelope
    return inside * lattice(z, SOLID) + (1 - inside) * outer


def grid(n):
    return (np.arange(n) - n // 2) * CELL / n


def macro_average(values, lengths):
    """The algorithm: one sinc factor per window in Fourier space."""
    freq = np.fft.rfftfreq(len(values), CELL / len(values))
    spectrum = np.fft.rfft(values)
    for length in lengths:
        spectrum = spectrum * np.sinc(freq * length)
    return np.fft.irfft(spectrum, len(values))


NODES, WEIGHTS = np.polynomial.legendre.leggauss(48)


def nested_quadrature(func, z, lengths=BOTH):
    """The definition: running mean of a running mean, by Gauss quadrature."""
    z = np.atleast_1d(z)
    shift = (NODES[:, None] * lengths[0] + NODES[None, :] * lengths[1]) / 2
    weight = WEIGHTS[:, None] * WEIGHTS[None, :] / 4
    return np.sum(func(z[:, None, None] + shift) * weight, axis=(1, 2))


def transfer(p, lengths=BOTH):
    result = 1.0
    for length in lengths:
        result = result * np.sinh(p * length / 2) / (p * length / 2)
    return result


def harmonic_series(z, medium, lengths):
    """Predicted filtered profile deep inside a periodic medium."""
    period, depth, sharp = medium
    total = np.full_like(z, -depth * ive(0, sharp))
    for m in range(1, 16):
        q = 2 * np.pi * m / period
        factor = np.real(transfer(1j * q, lengths))
        total += -2 * depth * ive(m, sharp) * factor * np.cos(q * z)
    return total


def damped_series(z):
    """Predicted filtered profile in the liquid, for z > 0."""
    period, depth, sharp = FILM
    total = np.full_like(z, -depth * ive(0, sharp))
    norm = 2 * np.cosh((CELL / 2 - HALF) / DECAY)
    for m in range(1, 16):
        q = 2 * np.pi * m / period
        for sign in (1, -1):
            wave = np.exp(sign * (CELL / 2 - z) / DECAY + 1j * q * z)
            factor = transfer(-sign / DECAY + 1j * q)
            total += -2 * depth * ive(m, sharp) * np.real(factor * wave) / norm
    return total


def plateaus(z):
    reach = (A1 + A2) / 2 + MARGIN
    return np.abs(z) < HALF - reach, np.abs(z) > HALF + reach


# --- main algorithm against the definition, also within the interface ---
N = 1000
z = grid(N)
raw = potential(z)
smooth = macro_average(raw, BOTH)
pick = np.arange(N // 2, N, 12)
direct = nested_quadrature(potential, z[pick])
err_direct = np.max(np.abs(direct - smooth[pick]))
assert err_direct < 1e-8

# --- the two means as a single trapezoidal kernel ---
base, top = (A1 + A2) / 2, abs(A1 - A2) / 2
shifts, kernel = [], []
for lo, hi in ((-base, -top), (-top, top), (top, base)):
    s = (lo + hi) / 2 + NODES * (hi - lo) / 2
    height = np.minimum((base - np.abs(s)) / (A1 * A2), 1 / max(A1, A2))
    shifts.append(s)
    kernel.append(height * WEIGHTS * (hi - lo) / 2)
shifts, kernel = np.concatenate(shifts), np.concatenate(kernel)
by_kernel = potential(z[pick][:, None] + shifts) @ kernel
assert np.max(np.abs(by_kernel - smooth[pick])) < 1e-8
variance = kernel @ shifts**2
assert abs(kernel.sum() - 1) < 1e-12
assert abs(variance - (A1**2 + A2**2) / 12) < 1e-12
parabola = nested_quadrature(lambda x: 3 * x + 5 * x**2, 0.7)[0]
assert abs(parabola - (2.1 + 2.45 + 10 * (A1**2 + A2**2) / 24)) < 1e-12

# --- plateaus and offset ---
left, right = plateaus(z)
flat_error = max(np.max(np.abs(smooth[left] - M1)),
                 np.max(np.abs(smooth[right] - M2)))
assert flat_error < 1e-8
offset = smooth[right].mean() - smooth[left].mean()
assert abs(offset - (M2 - M1)) < 1e-8
swapped = macro_average(raw, (A2, A1))
assert np.max(np.abs(swapped - smooth)) < 1e-10

# --- one window only, and wrong windows, against the harmonic series ---
ripple = {}
cases = {"a1 only": (A1,), "a2 only": (A2,),
         "0.3%": (A1 * 1.003, A2), "1%": (A1 * 1.01, A2)}
for name, lengths in cases.items():
    profile = macro_average(raw, lengths)
    for mask, medium in ((left, SOLID), (right, FILM)):
        predicted = harmonic_series(z[mask], medium, lengths)
        assert np.max(np.abs(profile[mask] - predicted)) < 1e-8
    ripple[name] = (np.ptp(profile[left]), np.ptp(profile[right]))
assert ripple["a1 only"][0] < 1e-8 < 0.1 < ripple["a1 only"][1]
assert ripple["a2 only"][1] < 1e-8 < 0.1 < ripple["a2 only"][0]

# --- grid spacing, and windows rounded to whole grid points ---


def residual(n):
    points = grid(n)
    result = macro_average(potential(points), BOTH)
    in_solid, in_film = plateaus(points)
    return max(np.max(np.abs(result[in_solid] - M1)),
               np.max(np.abs(result[in_film] - M2)))


grid_error = {n: residual(n) for n in (250, 500, 1000)}
assert grid_error[250] > grid_error[500] > grid_error[1000]


def rounded_windows(n):
    points = grid(n)
    result = potential(points)
    counts = [int(round(length * n / CELL)) for length in BOTH]
    for count in counts:
        result = sum(np.roll(result, j - count // 2)
                     for j in range(count)) / count
    in_solid, in_film = plateaus(points)
    return counts, np.ptp(result[in_solid]), np.ptp(result[in_film])


counts_bad, bad_solid, bad_film = rounded_windows(1000)
counts_good, good_solid, good_film = rounded_windows(3000)
assert min(bad_solid, bad_film) > 1e-3       # periods not whole points
assert max(good_solid, good_film) < 1e-8     # periods are whole points

# --- slab thickness ---
thin = {}
for layers in (1, 3, 5):
    thin_raw = potential(z, half=layers * A1 / 2)
    thin[layers] = macro_average(thin_raw, BOTH)[N // 2] - M1
assert abs(thin[1]) > 0.5 and abs(thin[5]) < 1e-6

# --- liquid: layering that decays from the wall ---
liquid_raw = potential(z, decay=DECAY)
liquid = macro_average(liquid_raw, BOTH)
side = right & (z > 0)
assert np.max(np.abs(liquid[side] - damped_series(z[side]))) < 1e-8
assert np.max(np.abs(liquid[left] - M1)) < 1e-8
p_liquid = -1 / DECAY + 2j * np.pi / A2
match = abs(transfer(p_liquid, (A2,)))
assert abs(match - np.sinh(A2 / (2 * DECAY)) / abs(p_liquid * A2 / 2)) < 1e-12
damped_factor = abs(transfer(p_liquid))
far = np.abs(z) > HALF + 1.0
far_raw = np.max(np.abs(liquid_raw[far] - M2))
far_smooth = np.max(np.abs(liquid[far] - M2))
edge_smooth = np.max(np.abs(liquid[right] - M2))
assert 1e-4 < far_smooth < 0.2 * far_raw
liquid_offset = liquid[0] - liquid[N // 2]   # cell edge minus slab centre

# --- thermal vibration of the solid layers (rough rms displacement) ---
RMS = 0.008
hx, hw = np.polynomial.hermite_e.hermegauss(40)
one = np.arange(64) * A1 / 64
warm = lattice(one[:, None] + RMS * hx, SOLID) @ (hw / hw.sum())
warm_factor = abs(np.fft.rfft(warm)[1] / np.fft.rfft(lattice(one, SOLID))[1])
assert abs(warm.mean() - M1) < 1e-10
assert abs(warm_factor - np.exp(-(2 * np.pi * RMS / A1)**2 / 2)) < 1e-10

# --- diffuse ionic layer and slow sampling fluctuation ---
TEMP, PERMITTIVITY, IONIC, SURFACE = 298.0, 78.0, 1000.0, 0.05
debye = 1e9 * np.sqrt(const.epsilon_0 * PERMITTIVITY * const.k * TEMP
                      / (2 * const.N_A * const.e**2 * IONIC))
start = base + MARGIN


def diffuse(x):
    return SURFACE * np.exp(-x / debye)


diffuse_shift = nested_quadrature(diffuse, start)[0] - diffuse(start)
assert abs(diffuse_shift - diffuse(start) * (transfer(1 / debye) - 1)) < 1e-12
SLOW = CELL - 2 * HALF
slow_pass = nested_quadrature(lambda x: np.cos(2 * np.pi * x / SLOW), 0.0)[0]
assert abs(slow_pass - np.real(transfer(2j * np.pi / SLOW))) < 1e-12

# --- printed results ---
print(f"periods a1, a2: {A1:.2f}, {A2:.2f} nm")
print(f"well minima, below zero by: {SOLID[1]:.1f}, {FILM[1]:.1f} eV")
print(f"well sharpness: {SOLID[2]:.1f}, {FILM[2]:.1f}")
print(f"cell, half slab, interface width: {CELL}, {HALF}, {WIDTH} nm")
print(f"grid: {N} points, spacing {CELL / N:.4f} nm")
print(f"window reach (a1+a2)/2: {base:.3f} nm; tail margin {MARGIN:.2f} nm")
print(f"plateau starts {start:.3f} nm from the interface")
print(f"kernel rms width: {np.sqrt(variance):.4f} nm")
print(f"raw ripple peak-to-peak, solid: {np.ptp(raw[left]):.3f} eV")
print(f"raw ripple peak-to-peak, film: {np.ptp(raw[right]):.3f} eV")
print(f"period means M1, M2: {M1:.4f}, {M2:.4f} eV")
print(f"offset M2-M1 from raw period means: {M2 - M1:.4f} eV")
print(f"offset after two windows: {offset:.4f} eV")
print(f"largest plateau error, two windows: {flat_error:.1e} eV")
print(f"algorithm minus nested quadrature, max: {err_direct:.1e} eV")
print("z (nm), raw V (eV), two-window W (eV), ordered film:")
for i in (500, 700, 725, 750, 775, 800, 825):
    print(f"  {z[i]:.3f}  {raw[i]:9.4f}  {smooth[i]:9.4f}")
print("peak-to-peak ripple left, solid / film (eV):")
for name in ("a1 only", "a2 only"):
    print(f"  window {name}: {ripple[name][0]:.4f} / {ripple[name][1]:.4f}")
for name in ("0.3%", "1%"):
    print(f"  a1 window {name} too long: {ripple[name][0]:.5f}"
          f" / {ripple[name][1]:.5f}")
for n, value in grid_error.items():
    print(f"plateau error, {n} grid points: {value:.1e} eV")
print(f"rounded windows {counts_bad} points of {CELL / 1000:.3f} nm:")
print(f"  ripple solid / film: {bad_solid:.4f} / {bad_film:.4f} eV")
print(f"whole-point windows {counts_good} of {CELL / 3000:.3f} nm:")
print(f"  largest ripple: {max(good_solid, good_film):.1e} eV")
for layers, value in thin.items():
    print(f"slab of {layers} layers, centre error: {value:.2e} eV")
print(f"liquid layering decay length: {DECAY:.2f} nm")
print(f"damped-wave factor, a2 window alone: {match:.4f}")
print(f"damped-wave factor, both windows: {damped_factor:.4f}")
print(f"liquid beyond 1 nm, raw deviation: {1e3 * far_raw:.1f} meV")
print(f"liquid beyond 1 nm, filtered, on grid: {1e3 * far_smooth:.2f} meV")
print(f"liquid from plateau start, filtered, on grid: {1e3 * edge_smooth:.1f} meV")
print(f"offset read at liquid centre: {liquid_offset:.4f} eV")
print(f"  its error: {1e3 * (liquid_offset - (M2 - M1)):.2f} meV")
print(f"thermal rms {RMS} nm: first-harmonic factor {warm_factor:.3f}")
print(f"ionic strength {IONIC / 1000:.1f} mol/L, {TEMP:.0f} K, "
      f"permittivity {PERMITTIVITY:.0f}")
print(f"screening length: {debye:.3f} nm; surface value {SURFACE:.3f} eV")
print(f"diffuse term at plateau start: {1e3 * diffuse(start):.2f} meV")
print(f"one wall's diffuse term at liquid centre: {1e3 * diffuse(SLOW / 2):.3f} meV")
print(f"filter's change of it at plateau start: {1e3 * diffuse_shift:.2f} meV")
print(f"slow wave of {SLOW:.1f} nm: fraction passed {slow_pass:.4f}")
print("done: every assertion held")
```

Output:

```
periods a1, a2: 0.21, 0.30 nm
well minima, below zero by: 20.0, 6.0 eV
well sharpness: 1.0, 0.5
cell, half slab, interface width: 9.0, 2.25, 0.05 nm
grid: 1000 points, spacing 0.0090 nm
window reach (a1+a2)/2: 0.255 nm; tail margin 0.30 nm
plateau starts 0.555 nm from the interface
kernel rms width: 0.1057 nm
raw ripple peak-to-peak, solid: 17.293 eV
raw ripple peak-to-peak, film: 3.793 eV
period means M1, M2: -9.3152, -3.8702 eV
offset M2-M1 from raw period means: 5.4450 eV
offset after two windows: 5.4450 eV
largest plateau error, two windows: 8.9e-15 eV
algorithm minus nested quadrature, max: 1.2e-14 eV
z (nm), raw V (eV), two-window W (eV), ordered film:
  0.000   -20.0000    -9.3152
  1.800    -2.9885    -9.3152
  2.025    -3.9442    -9.2747
  2.250    -4.0485    -6.0764
  2.475    -3.6392    -3.9963
  2.700    -6.0000    -3.8702
  2.925    -3.6392    -3.8702
peak-to-peak ripple left, solid / film (eV):
  window a1 only: 0.0000 / 1.3829
  window a2 only: 3.5754 / 0.0000
  a1 window 0.3% too long: 0.01069 / 0.00000
  a1 window 1% too long: 0.03539 / 0.00000
plateau error, 250 grid points: 7.8e-04 eV
plateau error, 500 grid points: 2.3e-07 eV
plateau error, 1000 grid points: 8.9e-15 eV
rounded windows [23, 33] points of 0.009 nm:
  ripple solid / film: 0.0521 / 0.0145 eV
whole-point windows [70, 100] of 0.003 nm:
  largest ripple: 6.2e-15 eV
slab of 1 layers, centre error: 2.08e+00 eV
slab of 3 layers, centre error: 3.12e-03 eV
slab of 5 layers, centre error: 0.00e+00 eV
liquid layering decay length: 0.40 nm
damped-wave factor, a2 window alone: 0.1213
damped-wave factor, both windows: 0.0466
liquid beyond 1 nm, raw deviation: 155.2 meV
liquid beyond 1 nm, filtered, on grid: 7.04 meV
liquid from plateau start, filtered, on grid: 20.2 meV
offset read at liquid centre: 5.4452 eV
  its error: 0.26 meV
thermal rms 0.008 nm: first-harmonic factor 0.972
ionic strength 1.0 mol/L, 298 K, permittivity 78
screening length: 0.303 nm; surface value 0.050 eV
diffuse term at plateau start: 8.01 meV
one wall's diffuse term at liquid centre: 0.030 meV
filter's change of it at plateau start: 0.50 meV
slow wave of 4.5 nm: fraction passed 0.9892
done: every assertion held
```
